# Gauge symmetry, the Pauli term and the electron's g-factor: a program that tests the result

```python
"""
Result under test: the Pauli term -(Q kappa/4m) psibar sigma^{mu nu} F_{mu nu} psi
is gauge invariant and gives g = 2(1 + kappa) at tree level. Without it the
one-loop anomaly a = (g-2)/2 is finite and equals alpha/(2 pi). With it,
the photon self-energy needs a counterterm of dimension six.
Symbols: m electron mass, Q charge (electron Q = -e), kappa Pauli coefficient,
mu photon mass used as a check, K Euclidean loop momentum (in the vertex, that
of the virtual photon), q external photon momentum.
Units hbar = c = m = 1 unless a printed label says otherwise.
Metric (+,-,-,-); gamma matrices in the Dirac representation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

# ---------- gamma matrices ----------
one2 = np.eye(2, dtype=complex)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
gamma = [np.kron(pauli[2], one2)] + [np.kron(1j * pauli[1], s) for s in pauli]
metric = np.array([1.0, -1.0, -1.0, -1.0])
one4 = np.eye(4, dtype=complex)
for a in range(4):
    for b in range(4):
        anti = gamma[a] @ gamma[b] + gamma[b] @ gamma[a]
        assert np.allclose(anti, 2 * metric[a] * (a == b) * one4)


def sigma(a, b):
    return 0.5j * (gamma[a] @ gamma[b] - gamma[b] @ gamma[a])


def slash(v):
    return sum(metric[a] * v[a] * gamma[a] for a in range(4))


# ---------- gauge covariance of the Dirac-Pauli equation ----------
coords = sp.symbols("t x y z", real=True)
t, x, y, z = coords
charge = -1
potential = [x * y + t * z, t**2 - y * z, x * z + t * y, x**2 + t * y]
chi = t * x + y**2 * z - x * z**2
field = [1 + t * x, y - sp.I * z, x * y + t, z**2 + sp.I * x]
point = {t: 0.3, x: -0.7, y: 0.5, z: 1.1}


def at_point(expr):
    return complex(sp.N(sp.sympify(expr).subs(point)))


def equation(psi, A, kappa, extra=0.0):
    """Left side of the field equation at one point; extra adds gamma.A psi."""
    psi_val = np.array([at_point(c) for c in psi])
    A_val = [at_point(c) for c in A]
    out = -psi_val
    for a in range(4):
        dpsi = np.array([at_point(sp.diff(c, coords[a])) for c in psi])
        out = out + 1j * gamma[a] @ (dpsi + 1j * charge * A_val[a] * psi_val)
        out = out + extra * A_val[a] * gamma[a] @ psi_val
        for b in range(4):
            F_ab = at_point(sp.diff(A[b], coords[a]) - sp.diff(A[a], coords[b]))
            out = out - charge * kappa / 4 * F_ab * sigma(a, b) @ psi_val
    return out


field_new = [sp.exp(sp.I * chi) * c for c in field]
potential_new = [A - sp.diff(chi, c) / charge for A, c in zip(potential, coords)]
phase = np.exp(1j * at_point(chi))


def gauge_residual(kappa, extra):
    new = equation(field_new, potential_new, kappa, extra)
    old = equation(field, potential, kappa, extra)
    return np.max(np.abs(new - phase * old))


residual_pauli = gauge_residual(0.3, 0.0)
residual_control = gauge_residual(0.3, 0.2)
assert residual_pauli < 1e-10
assert residual_control > 1e-2

# ---------- Dirac-Pauli levels in a uniform magnetic field, p_z = 0 ----------


def landau_levels(eB, kappa, size=30):
    lower = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
    raise_ = lower.conj().T
    pi_x = np.sqrt(eB / 2) * (lower + raise_)
    pi_y = 1j * np.sqrt(eB / 2) * (lower - raise_)
    H = np.kron(gamma[0] @ gamma[1], pi_x) + np.kron(gamma[0] @ gamma[2], pi_y)
    # Q B = -eB and F_12 = -B, so Q F_12 = +eB; both orderings are summed
    pauli_term = kappa / 4 * eB * (sigma(1, 2) - sigma(2, 1))
    H = H + np.kron(gamma[0] @ (one4 + pauli_term), np.eye(size))
    # top spin-up states have no partner in the cut basis and are removed
    keep = [i for i in range(4 * size) if i not in (size - 1, 3 * size - 1)]
    energies = np.linalg.eigvalsh(H[np.ix_(keep, keep)])
    return energies[energies > 0]


eB_test, kappa_test = 0.02, 0.3
levels = landau_levels(eB_test, kappa_test)[:5]
shift = kappa_test * eB_test / 2
formula_levels = [1 - shift]
for n in (1, 2):
    root = np.sqrt(1 + 2 * n * eB_test)
    formula_levels += [root - shift, root + shift]
assert np.allclose(levels, formula_levels, atol=1e-11)


def g_from_levels(kappa, eB=1e-4):
    E = landau_levels(eB, kappa)
    return 2 * (E[2] - E[0]) / (E[1] - E[0])


g_without, g_with = g_from_levels(0.0), g_from_levels(kappa_test)
assert abs(g_without - 2) < 1e-7
assert abs(g_with - 2 * (1 + kappa_test)) < 1e-4   # field correction of order eB

# ---------- one-loop vertex from explicit matrices ----------
directions = np.vstack([np.eye(3), -np.eye(3)])  # exact average up to cubic terms
q_small = 1e-4
energy = np.sqrt(1 + q_small**2 / 4)
p_in = np.array([energy, 0, 0, -q_small / 2])
p_out = np.array([energy, 0, 0, q_small / 2])


def spinor(p, spin):
    rest = np.zeros(4, complex)
    rest[spin] = 1
    return (slash(p) + one4) @ rest / np.sqrt(p[0] + 1)


def form_factor_numerator(kind, k0, k_len):
    """Direction-averaged loop numerator divided by the tree matrix element."""
    index, spin_in = (0, 0) if kind == "electric" else (1, 1)
    bar = spinor(p_out, 0).conj() @ gamma[0]
    ket = spinor(p_in, spin_in)
    total = 0
    for d in directions:
        k = np.concatenate([[k0], k_len * d])
        middle = ((slash(p_out - k) + one4) @ gamma[index]
                  @ (slash(p_in - k) + one4))
        N = sum(metric[a] * gamma[a] @ middle @ gamma[a] for a in range(4))
        total += bar @ N @ ket / 6
    return total / (bar @ gamma[index] @ ket)


def numerator_polynomial(kind):
    """Coefficients of 1, k0, k0^2 and |k|^2."""
    base = form_factor_numerator(kind, 0, 0)
    plus = form_factor_numerator(kind, 1, 0)
    minus = form_factor_numerator(kind, -1, 0)
    space = form_factor_numerator(kind, 0, 1)
    return np.array([base, (plus - minus) / 2, (plus + minus) / 2 - base,
                     space - base])


electric = numerator_polynomial("electric")
magnetic = numerator_polynomial("magnetic")
anomalous = magnetic - electric   # F2(0) = G_M(0) - G_E(0)

theta = 2 * np.pi * np.arange(65536) / 65536
cos_t, sin2_t = np.cos(theta), np.sin(theta)**2
nodes, weights = np.polynomial.legendre.leggauss(40)


def loop_integral(poly, mu=0.0, K_low=0.0, K_high=np.inf):
    """Euclidean loop integral in units of alpha/(2 pi)."""
    s_low = K_low / (1 + K_low)
    s_high = 1.0 if np.isinf(K_high) else K_high / (1 + K_high)
    total = 0
    for node, weight in zip(nodes, weights):
        s = s_low + (s_high - s_low) * (node + 1) / 2
        K = s / (1 - s)
        k0 = 1j * K * cos_t
        N = poly[0] + poly[1] * k0 + poly[2] * k0**2 + poly[3] * K**2 * sin2_t
        angular = np.mean(sin2_t * N / (K + 2j * cos_t)**2)
        jacobian = (s_high - s_low) / 2 * weight / (1 - s)**2
        total += -2 * jacobian * K / (K**2 + mu**2) * angular
    assert abs(total.imag) < 1e-6
    return total.real


def parameter_integral(mu):
    def integrand(w):
        return 2 * w * (1 - w)**2 / ((1 - w)**2 + w * mu**2)
    return quad(integrand, 0, 1, epsabs=1e-11)[0]


F2_massless = loop_integral(anomalous)
assert abs(F2_massless - 1) < 1e-5
massive = []
for mu in (0.5, 1.0, 2.0):
    direct, derived = loop_integral(anomalous, mu), parameter_integral(mu)
    assert abs(direct - derived) < 1e-5
    massive.append((mu, direct, derived))

F1_growth = loop_integral(electric, 0.5, 100, 1000)
F2_growth = loop_integral(anomalous, 0.5, 100, 1000)
assert abs(F1_growth - np.log(10)) < 1e-3
assert abs(F2_growth) < 1e-3
F2_cut10 = loop_integral(anomalous, 0.0, 0.0, 10.0)
F2_cut100 = loop_integral(anomalous, 0.0, 0.0, 100.0)
assert abs(F2_cut100 - 1) < abs(F2_cut10 - 1)

# ---------- photon self-energy with two Pauli vertices ----------


def log_coefficient(q_len, K=3000.0, count=40):
    """K^4 times the average integrand at large K, for spacelike q along z."""
    q = np.array([0, 0, 0, q_len], complex)
    # polarization along x; lowering both indices gives two minus signs
    vertex = sigma(1, 3) * q_len
    total = 0
    for j in range(1, count + 1):
        angle = np.pi * j / (count + 1)
        weight = 2 * np.sin(angle)**2 / (count + 1)
        for d in directions:
            rest = K * np.sin(angle) * d
            k = np.array([1j * rest[0], rest[1], rest[2], K * np.cos(angle)])
            trace = np.trace(vertex @ (slash(k) + one4)
                             @ vertex @ (slash(k + q) + one4))
            den1 = np.sum(metric * k * k) - 1
            den2 = np.sum(metric * (k + q)**2) - 1
            total += weight / 6 * trace / (den1 * den2)
    return (K**4 * total).real


polarization = []
for q_len in (1.0, 2.0, 3.0):
    q2, eps2 = -q_len**2, -1.0
    direct = log_coefficient(q_len)
    derived = 4 * eps2 * q2 * (1 + q2 / 6)
    assert abs(direct - derived) < 1e-3   # remainder falls as q^6/K^2
    polarization.append((q_len, direct, derived))

for a in range(4):
    for b in range(4):
        summed = sum(metric[r] * gamma[r] @ sigma(a, b) @ gamma[r]
                     for r in range(4))
        assert np.allclose(summed, 0)

# ---------- worked example ----------
alpha = const.fine_structure
a_loop = alpha / (2 * np.pi)
B_tesla = 5.0
nu_c = const.e * B_tesla / (2 * np.pi * const.m_e) / 1e9
kappa_example = 1e-3
mass_GeV = const.m_e * const.c**2 / const.e / 1e9
scale_GeV = 1000.0
kappa_target = 1e-12

print("GAUGE TEST (dimensionless)")
print(f"residual with Pauli term: {residual_pauli:.1e}")
print(f"residual with non-invariant control term: {residual_control:.3f}")
print("LEVELS IN A MAGNETIC FIELD (energies in m)")
print(f"eB = {eB_test} m^2, kappa = {kappa_test}")
for i, (E_num, E_formula) in enumerate(zip(levels, formula_levels)):
    print(f"level {i}: diagonalized {E_num:.8f}, formula {E_formula:.8f}")
print(f"weak-field g, kappa = 0: {g_without:.5f}")
print(f"weak-field g, kappa = {kappa_test}: {g_with:.5f}")
print("ONE-LOOP VERTEX (form factors in alpha/(2 pi))")
print(f"F2(0), massless photon, direct: {F2_massless:.6f}")
for mu, direct, derived in massive:
    print(f"F2(0), mu = {mu} m: direct {direct:.6f}, formula {derived:.6f}")
print(f"F2(0) with K < 10 m: {F2_cut10:.6f}")
print(f"F2(0) with K < 100 m: {F2_cut100:.6f}")
print(f"F1 from 100 m < K < 1000 m, mu = 0.5 m: {F1_growth:.5f}")
print(f"ln 10: {np.log(10):.5f}")
print(f"F2 from 100 m < K < 1000 m, mu = 0.5 m: {F2_growth:.1e}")
print("TWO PAULI VERTICES: LOG COEFFICIENT (in m^4)")
for q_len, direct, derived in polarization:
    print(f"|q| = {q_len} m: direct {direct:.4f}, formula {derived:.4f}")
print("WORKED EXAMPLE")
print(f"alpha: {alpha:.9f}")
print(f"one-loop a = alpha/(2 pi): {a_loop:.8f}")
print(f"one-loop g: {2 * (1 + a_loop):.8f}")
print(f"(alpha/pi)^2, next order without its coefficient: {(alpha / np.pi)**2:.2e}")
print(f"field: {B_tesla} T")
print(f"cyclotron frequency: {nu_c:.4f} GHz")
print(f"one-loop anomaly frequency, kappa = 0: {a_loop * nu_c:.5f} GHz")
print(f"one-loop anomaly frequency, kappa = {kappa_example}: "
      f"{(a_loop + kappa_example) * nu_c:.5f} GHz")
print(f"electron mass: {mass_GeV:.6e} GeV")
print(f"chosen new scale: {scale_GeV} GeV")
print(f"kappa = m/scale: {mass_GeV / scale_GeV:.3e}")
print(f"kappa = (m/scale)^2: {(mass_GeV / scale_GeV)**2:.3e}")
print(f"chosen kappa for scale estimate: {kappa_target:.0e}")
print(f"scale if kappa = m/scale: {mass_GeV / kappa_target:.3e} GeV")
print(f"scale if kappa = (m/scale)^2: {mass_GeV / kappa_target**0.5:.1f} GeV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
GAUGE TEST (dimensionless)
residual with Pauli term: 1.2e-15
residual with non-invariant control term: 0.828
LEVELS IN A MAGNETIC FIELD (energies in m)
eB = 0.02 m^2, kappa = 0.3
level 0: diagonalized 0.99700000, formula 0.99700000
level 1: diagonalized 1.01680390, formula 1.01680390
level 2: diagonalized 1.02280390, formula 1.02280390
level 3: diagonalized 1.03623048, formula 1.03623048
level 4: diagonalized 1.04223048, formula 1.04223048
weak-field g, kappa = 0: 2.00000
weak-field g, kappa = 0.3: 2.60003
ONE-LOOP VERTEX (form factors in alpha/(2 pi))
F2(0), massless photon, direct: 1.000000
F2(0), mu = 0.5 m: direct 0.383290, formula 0.383290
F2(0), mu = 1.0 m: direct 0.209200, formula 0.209200
F2(0), mu = 2.0 m: direct 0.090355, formula 0.090355
F2(0) with K < 10 m: 0.999904
F2(0) with K < 100 m: 1.000000
F1 from 100 m < K < 1000 m, mu = 0.5 m: 2.30257
ln 10: 2.30259
F2 from 100 m < K < 1000 m, mu = 0.5 m: 1.0e-08
TWO PAULI VERTICES: LOG COEFFICIENT (in m^4)
|q| = 1.0 m: direct 3.3333, formula 3.3333
|q| = 2.0 m: direct 5.3333, formula 5.3333
|q| = 3.0 m: direct -18.0000, formula -18.0000
WORKED EXAMPLE
alpha: 0.007297353
one-loop a = alpha/(2 pi): 0.00116141
one-loop g: 2.00232282
(alpha/pi)^2, next order without its coefficient: 5.40e-06
field: 5.0 T
cyclotron frequency: 139.9624 GHz
one-loop anomaly frequency, kappa = 0: 0.16255 GHz
one-loop anomaly frequency, kappa = 0.001: 0.30252 GHz
electron mass: 5.109990e-04 GeV
chosen new scale: 1000.0 GeV
kappa = m/scale: 5.110e-07
kappa = (m/scale)^2: 2.611e-13
chosen kappa for scale estimate: 1e-12
scale if kappa = m/scale: 5.110e+08 GeV
scale if kappa = (m/scale)^2: 511.0 GeV
ALL CHECKS PASSED
```
